# Quartic anisotropy and the zero-field spin-orbit-torque instability of a perpendicular macrospin: test program

```python
"""
Perpendicular macrospin with energy density E = K1 sin^2(theta) + K2 sin^4(theta),
driven by a damping-like spin-orbit field B_D (sigma x m), sigma = y, no applied field.
Result under test: the coplanar tilted state loses stability at
    B_c = (K1 + K2)/Ms + K2^2/(2 K1 Ms) + higher orders.
Reduced quantities: k = K2/K1, drive = B_D Ms/K1, time in units of Ms/(gamma K1).
alpha: Gilbert damping; beta: field-like to damping-like ratio (field along +y).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import odeint
from scipy.optimize import brentq, minimize_scalar


def rate(m, drive, k, alpha, beta=0.0):
    """Landau-Lifshitz-Gilbert velocity in Cartesian components."""
    x, y, z = m
    stiffness = 2 * (1 + 2 * k * (x * x + y * y))
    bx = -stiffness * x + drive * z
    by = -stiffness * y + beta * drive
    bz = -drive * x
    cx, cy, cz = y * bz - z * by, z * bx - x * bz, x * by - y * bx
    dx, dy, dz = y * cz - z * cy, z * cx - x * cz, x * cy - y * cx
    norm = 1 + alpha**2
    return [-(cx + alpha * dx) / norm, -(cy + alpha * dy) / norm,
            -(cz + alpha * dz) / norm]


def energy(theta, k):
    return np.sin(theta)**2 + k * np.sin(theta)**4


def slope(theta, k):
    """Derived dE/dtheta in units of K1."""
    return np.sin(2 * theta) * (1 + 2 * k * np.sin(theta)**2)


def critical_formula(k):
    """Derived closed form: critical angle and drive."""
    total = 1 + k
    cosine = -2 * k / (total + np.sqrt(total**2 + 8 * k**2))
    angle = 0.5 * np.arccos(cosine)
    return angle, slope(angle, k)


def frame(theta, phi):
    st, ct, sp, cp = np.sin(theta), np.cos(theta), np.sin(phi), np.cos(phi)
    return (np.array([st * cp, st * sp, ct]), np.array([ct * cp, ct * sp, -st]),
            np.array([-sp, cp, 0.0]))


def jacobian(theta, phi, drive, k, alpha, beta=0.0, h=1e-5):
    """Tangent-plane stability matrix by central differences of the full motion."""
    m, e1, e2 = frame(theta, phi)
    columns = []
    for e in (e1, e2):
        plus = np.array(rate(m * np.cos(h) + e * np.sin(h), drive, k, alpha, beta))
        minus = np.array(rate(m * np.cos(h) - e * np.sin(h), drive, k, alpha, beta))
        change = (plus - minus) / (2 * h)
        columns.append([e1 @ change, e2 @ change])
    return np.array(columns).T


def branch(theta, k, beta):
    """Equilibrium azimuth and drive belonging to a polar angle."""
    phi = np.arctan(beta / np.cos(theta))
    drive = slope(theta, k) / (np.cos(phi) + beta * np.cos(theta) * np.sin(phi))
    return phi, drive


def first_instability(k, alpha, beta=0.0):
    """Follow the equilibrium from small tilt until an eigenvalue turns positive."""
    def growth(theta):
        phi, drive = branch(theta, k, beta)
        residual = rate(frame(theta, phi)[0], drive, k, alpha, beta)
        assert np.linalg.norm(residual) < 1e-11
        return np.linalg.eigvals(jacobian(theta, phi, drive, k, alpha, beta)).real.max()
    previous = 0.02
    assert growth(previous) < 0
    for theta in np.linspace(0.03, 1.4, 250):
        if growth(theta) > 0:
            break
        previous = theta
    else:
        raise AssertionError("no instability found")
    root = brentq(growth, previous, theta, xtol=1e-10)
    phi, drive = branch(root, k, beta)
    eigenvalues = np.linalg.eigvals(jacobian(root, phi, drive, k, alpha, beta))
    return root, drive, abs(eigenvalues.imag).max()


def final_state(start, drive, k, alpha, duration=400.0):
    path = odeint(lambda m, t: rate(m, drive, k, alpha), start, [0.0, duration],
                  rtol=1e-8, atol=1e-10, mxstep=100000)
    assert abs(np.linalg.norm(path[-1]) - 1) < 1e-4
    return path[-1]


def numerical_maximum(k):
    """Largest energy slope, using only differences of the energy."""
    h = 1e-4
    def negative_slope(t):
        return -(8 * (energy(t + h, k) - energy(t - h, k))
                 - energy(t + 2 * h, k) + energy(t - 2 * h, k)) / (12 * h)
    found = minimize_scalar(negative_slope, bounds=(0.3, 1.3), method="bounded",
                            options={"xatol": 1e-9})
    return -found.fun


# Threshold from three-dimensional eigenvalues, for several dampings and k.
for k in (-0.2, 0.0, 0.1, 0.3):
    for alpha in (0.01, 0.05, 0.5):
        angle, drive, _ = first_instability(k, alpha)
        expected_angle, expected_drive = critical_formula(k)
        assert abs(angle - expected_angle) < 1e-5
        assert abs(drive - expected_drive) < 1e-8

# Trace and determinant of the stability matrix against the derived expressions.
for theta in (0.2, 0.6, 1.0):
    k, alpha, h = 0.17, 0.08, 1e-4
    a = (energy(theta + h, k) - 2 * energy(theta, k) + energy(theta - h, k)) / h**2
    b = slope(theta, k) / np.tan(theta)
    matrix = jacobian(theta, 0.0, slope(theta, k), k, alpha)
    assert abs(np.trace(matrix) + alpha * (a + b) / (1 + alpha**2)) < 1e-6
    assert abs(np.linalg.det(matrix) - a * b / (1 + alpha**2)) < 1e-6

# First-order coefficient and quadratic remainder from the energy alone.
step = 0.01
first_coefficient = (numerical_maximum(step) - numerical_maximum(-step)) / (2 * step)
second_coefficient = (numerical_maximum(step) + numerical_maximum(-step)
                      - 2 * numerical_maximum(0.0)) / (2 * step**2)
assert abs(first_coefficient - 1) < 2e-4
assert abs(second_coefficient - 0.5) < 2e-3

# One maximum for k > -1/2, two stationary points just below that bound.
angles = np.linspace(1e-4, np.pi / 2 - 1e-4, 20001)
for k, count in ((-0.49, 1), (0.5, 1), (3.0, 1), (-0.55, 2)):
    turns = np.diff(np.sign(np.diff(slope(angles, k))))
    assert np.count_nonzero(turns) == count

# Cosine-power convention: its first-order threshold is also the plain sum.
def cosine_threshold(kc):
    def negative_slope(t):
        h = 1e-4
        def e(u):
            return -np.cos(u)**2 - kc * np.cos(u)**4
        return -(e(t + h) - e(t - h)) / (2 * h)
    return -minimize_scalar(negative_slope, bounds=(0.3, 1.3), method="bounded").fun

cosine_coefficient = (cosine_threshold(0.01) - cosine_threshold(-0.01)) / 0.02
assert abs(cosine_coefficient - 1) < 1e-3

# Example inputs: rough values for a tungsten/CoFeB/MgO dot.
Ms, K1, K2 = 1.0e6, 1.0e5, 1.0e4
thickness, diameter, metal_thickness = 1e-9, 40e-9, 4e-9
alpha, spin_hall, temperature = 0.05, 0.3, 300.0
exchange, resistivity, conductance = 1.5e-11, 2.0e-6, 1.0e8
k = K2 / K1
unit_mT = 1e3 * K1 / Ms
gamma = const.physical_constants["electron gyromag. ratio"][0]
frequency_unit = gamma * K1 / Ms
critical_angle, critical_drive = critical_formula(k)

# Time integration on both sides of the threshold.
low_drive = 0.98 * critical_drive
low_angle = brentq(lambda t: slope(t, k) - low_drive, 0.01, critical_angle)
settled = final_state(frame(low_angle + 0.01, 0.0)[0], low_drive, k, alpha)
assert np.linalg.norm(settled - frame(low_angle, 0.0)[0]) < 1e-3
escaped = final_state(frame(critical_angle, 0.0)[0], 1.02 * critical_drive, k, alpha)
assert escaped[1] < -0.99

# Stability limit of the state along -y.
side_limit = alpha * (1 + 2 * k)
for factor, stable in ((0.95, False), (1.05, True)):
    matrix = jacobian(np.pi / 2, -np.pi / 2, factor * side_limit, k, alpha)
    assert (np.linalg.eigvals(matrix).real.max() < 0) == stable

# Sudden current step from m = z: lowest drive in the scan that reaches -y.
step_fraction = next(f for f in np.arange(0.40, 1.05, 0.02)
                     if final_state([0.0, 0.0, 1.0], f * critical_drive, k, alpha)[1] < -0.9)
assert step_fraction < 1

# Field-like torque of either sign.
beta = 0.1
_, drive_plus, omega_plus = first_instability(k, alpha, beta)
_, drive_minus, omega_minus = first_instability(k, alpha, -beta)
assert drive_plus < critical_drive and omega_plus > 0.1

# Thermal estimate: drive at which the coplanar barrier equals kT.
volume = np.pi * diameter**2 * thickness / 4
thermal = const.k * temperature / (K1 * volume)

def barrier(drive):
    stable = brentq(lambda t: slope(t, k) - drive, 0.0, critical_angle)
    saddle = brentq(lambda t: slope(t, k) - drive, critical_angle, np.pi / 2)
    return energy(saddle, k) - energy(stable, k) - drive * (saddle - stable)

thermal_drive = brentq(lambda d: barrier(d) - thermal, 0.1, critical_drive * (1 - 1e-8))

current_per_tesla = 2 * const.e * Ms * thickness / (const.hbar * spin_hall)
current = current_per_tesla * critical_drive * K1 / Ms
current_zero = current_per_tesla * K1 / Ms
oersted_mT = 1e3 * const.mu_0 * current * metal_thickness / 2
heating = resistivity * current**2 * metal_thickness / conductance
wall_width = np.pi * np.sqrt(exchange / K1)
relaxation = (1 + alpha**2) / (2 * alpha * frequency_unit)

print(f"Ms = {Ms/1e6:.2f} MA/m; K1 = {K1/1e3:.1f} kJ/m3; K2 = {K2/1e3:.1f} kJ/m3")
print(f"magnet thickness = {thickness*1e9:.1f} nm; diameter = {diameter*1e9:.0f} nm")
print(f"heavy-metal thickness = {metal_thickness*1e9:.1f} nm")
print(f"damping = {alpha:.3f}; spin Hall angle magnitude = {spin_hall:.2f}")
print(f"temperature = {temperature:.0f} K; exchange stiffness = {exchange*1e12:.1f} pJ/m")
print(f"resistivity = {resistivity*1e8:.0f} microohm cm")
print(f"interface heat conductance = {conductance/1e6:.0f} MW/(m2 K)")
print(f"threshold without K2 = {unit_mT:.3f} mT")
print(f"first-order threshold = {unit_mT*(1+k):.3f} mT")
print(f"second-order threshold = {unit_mT*(1+k+k*k/2):.3f} mT")
print(f"full coplanar threshold = {unit_mT*critical_drive:.3f} mT")
print(f"critical angle = {np.degrees(critical_angle):.3f} deg")
print(f"measured first coefficient = {first_coefficient:.5f} (dimensionless)")
print(f"measured second coefficient = {second_coefficient:.5f} (dimensionless)")
print(f"cosine-convention first coefficient = {cosine_coefficient:.5f} (dimensionless)")
for ratio in (-0.2, -0.1, 0.05, 0.1, 0.2, 0.3):
    full = critical_formula(ratio)[1]
    error = 100 * ((1 + ratio) / full - 1)
    print(f"K2/K1 = {ratio:+.2f}: full Bc Ms/K1 = {full:.5f}, first-order error = {error:.2f} %")
print(f"current density without K2 = {current_zero/1e4:.3e} A/cm2")
print(f"current density at full threshold = {current/1e4:.3e} A/cm2")
print(f"zero-drive relaxation time = {relaxation*1e9:.3f} ns")
print(f"state along -y stable above = {unit_mT*side_limit:.2f} mT")
print(f"sudden step: lowest escaping drive in scan = {unit_mT*step_fraction*critical_drive:.1f} mT")
print(f"same, fraction of full threshold = {step_fraction:.2f} (scan spacing 0.02)")
print(f"field-like ratio {beta:+.2f}: instability = {unit_mT*drive_plus:.2f} mT")
print(f"same, oscillation frequency = {omega_plus*frequency_unit/(2*np.pi*1e9):.2f} GHz")
print(f"field-like ratio {-beta:+.2f}: instability = {unit_mT*drive_minus:.2f} mT")
print(f"zero-drive barrier = {(1+k)/thermal:.1f} kT")
print(f"coplanar barrier equals kT at = {unit_mT*thermal_drive:.1f} mT")
print(f"Oersted field at threshold = {oersted_mT:.2f} mT")
print(f"Oersted/damping-like ratio = {oersted_mT/(unit_mT*critical_drive):.4f}")
print(f"interface-limited temperature rise = {heating:.0f} K")
print(f"domain-wall width = {wall_width*1e9:.1f} nm")
print("tests ok")
```

It prints:

```
Ms = 1.00 MA/m; K1 = 100.0 kJ/m3; K2 = 10.0 kJ/m3
magnet thickness = 1.0 nm; diameter = 40 nm
heavy-metal thickness = 4.0 nm
damping = 0.050; spin Hall angle magnitude = 0.30
temperature = 300 K; exchange stiffness = 15.0 pJ/m
resistivity = 200 microohm cm
interface heat conductance = 100 MW/(m2 K)
threshold without K2 = 100.000 mT
first-order threshold = 110.000 mT
second-order threshold = 110.500 mT
full coplanar threshold = 110.450 mT
critical angle = 47.566 deg
measured first coefficient = 0.99995 (dimensionless)
measured second coefficient = 0.49999 (dimensionless)
cosine-convention first coefficient = 0.99995 (dimensionless)
K2/K1 = -0.20: full Bc Ms/K1 = 0.82333, first-order error = -2.83 %
K2/K1 = -0.10: full Bc Ms/K1 = 0.90547, first-order error = -0.60 %
K2/K1 = +0.05: full Bc Ms/K1 = 1.05119, first-order error = -0.11 %
K2/K1 = +0.10: full Bc Ms/K1 = 1.10450, first-order error = -0.41 %
K2/K1 = +0.20: full Bc Ms/K1 = 1.21613, first-order error = -1.33 %
K2/K1 = +0.30: full Bc Ms/K1 = 1.33261, first-order error = -2.45 %
current density without K2 = 1.013e+08 A/cm2
current density at full threshold = 1.119e+08 A/cm2
zero-drive relaxation time = 0.569 ns
state along -y stable above = 6.00 mT
sudden step: lowest escaping drive in scan = 92.8 mT
same, fraction of full threshold = 0.84 (scan spacing 0.02)
field-like ratio +0.10: instability = 96.83 mT
same, oscillation frequency = 3.46 GHz
field-like ratio -0.10: instability = 110.56 mT
zero-drive barrier = 33.4 kT
coplanar barrier equals kT at = 99.4 mT
Oersted field at threshold = 2.81 mT
Oersted/damping-like ratio = 0.0255
interface-limited temperature rise = 100 K
domain-wall width = 38.5 nm
tests ok
```
